# Open stripes or closure caps in a ferroelectric plate: test program

```python
"""Open stripes against triangular closure caps in a ferroelectric plate.

Result under test (energy per area of one face, stripe width w):
  open stripes : A_open*w,
     A_open = 7 zeta(3) P^2 / (2 pi^3 eps0 (eps_out + sqrt(eps_x eps_z)))
  closure caps : A_cap*w + g,
     A_cap = K/4 + S E' eta^2/(8 pi),  S = 2 pi int_0^1 u^2 coth(pi u) du
     g = sqrt(2) gamma90 - gamma180/2
P polarization, eta = c/a - 1, E' = 2 mu/(1-nu) plane-strain modulus,
K = p*eta anisotropy made by an in-plane compression p, d plate thickness.
x runs across the stripes, z is the depth below the face. SI units inside.
Equilibrium here means each pattern at its own best width, and critical values
compare these two patterns only. Partial caps, or a plate polarized uniformly
in-plane, can have lower energy than both.
The worked example uses isotropic elasticity. Real lead titanate is much softer
along its long axis, which lowers the elastic part of A_cap to roughly half or
less and shifts the critical values; lowering c44 alone does not show this.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import zeta
from scipy.constants import epsilon_0, k as k_B, e as q_e


def stray_slope(P, eps_out, eps_x, eps_z):
    return (7 * zeta(3) * P**2 /
            (2 * np.pi**3 * epsilon_0 * (eps_out + np.sqrt(eps_x * eps_z))))


def poisson_stripes(eps_out, eps_x, eps_z, n=60):
    """Finite volumes, w = P = eps0 = 1: energy per area and peak potential.
    Cell: from a 180-degree wall (potential 0) to the stripe centre."""
    h = 0.5 / n
    m = 3 * n
    rows = 2 * m + 1                       # row m is the charged face
    main = np.full(n, 2.0)
    main[-1] = 1.0
    gx = sp.diags([main, -np.ones(n - 1), -np.ones(n - 1)], [0, 1, -1])
    width = np.ones(n)
    width[-1] = 0.5
    row_eps = np.r_[np.full(m, eps_out), 0.5 * (eps_out + eps_x),
                    np.full(m, eps_x)]
    edge = np.r_[np.full(m + 1, eps_out), np.full(m + 1, eps_z)]
    gz = sp.diags([edge[:-1] + edge[1:], -edge[1:-1], -edge[1:-1]],
                  [0, 1, -1])
    matrix = sp.kron(sp.diags(row_eps), gx) + sp.kron(gz, sp.diags(width))
    charge = np.zeros((rows, n))
    charge[m] = h * width
    phi = spsolve(matrix.tocsc(), charge.ravel()).reshape(rows, n)
    return 0.5 * np.sum(charge * phi) / 0.5, phi[m, -1]


def elastic_caps(c11, c12, c44, eta, bias=0.0, n=40):
    """Finite elements, w = 1, depth 1.5, free face at z = 0.
    Mirror planes through a cap apex and through a stripe centre.
    Returns relaxed and fully clamped elastic energy per face area."""
    h = 0.5 / n
    nz = 3 * n
    stiff = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, c44]], float)
    b = np.array([[-1, 0, 1, 0, 0, 0], [0, -1, 0, 0, 0, 1],
                  [-1, -1, 0, 1, 1, 0]]) / h
    area = h * h / 2
    i, j = np.meshgrid(np.arange(n), np.arange(nz))
    i, j = i.ravel(), j.ravel()
    node = j * (n + 1) + i
    right, below, diag = node + 1, node + n + 1, node + n + 2
    ndof = 2 * (n + 1) * (nz + 1)
    ke = area * b.T @ stiff @ b
    force = np.zeros(ndof)
    constant = 0.0
    r_idx, c_idx, vals = [], [], []
    for corners, sign, in_cap in (
            ((node, right, below), 1.0, i + j + 1 <= n),
            ((diag, below, right), -1.0, i + j + 2 <= n)):
        dof = np.stack([2 * c + s for c in corners for s in (0, 1)], axis=1)
        eigen = np.outer(in_cap, [eta, -eta, 0.0]) - np.array([bias, 0, 0])
        np.add.at(force, dof, sign * area * eigen @ stiff @ b)
        constant += 0.5 * area * np.sum((eigen @ stiff) * eigen)
        r_idx.append(np.repeat(dof, 6, axis=1).ravel())
        c_idx.append(np.tile(dof, (1, 6)).ravel())
        vals.append(np.tile(ke.ravel(), len(dof)))
    matrix = sp.coo_matrix((np.concatenate(vals), (np.concatenate(r_idx),
                            np.concatenate(c_idx))), shape=(ndof, ndof)).tocsr()
    level = np.arange(nz + 1) * (n + 1)
    fixed = np.r_[2 * level, 2 * (level + n),
                  2 * (nz * (n + 1) + np.arange(n + 1)) + 1]
    free = np.setdiff1d(np.arange(ndof), fixed)
    u = spsolve(matrix[free][:, free].tocsc(), force[free])
    return (constant - 0.5 * force[free] @ u) / 0.5, constant / 0.5


def cap_polarization(x, z, cap_sign=1.0):
    """Unit polarization (x, depth components), w = 1, vacuum at z < 0."""
    wall = np.round(x)
    cap = np.abs(x - wall) < 0.5 - z
    px = np.where(cap, cap_sign * np.where(wall % 2 == 1, 1.0, -1.0), 0.0)
    pz = np.where(cap, 0.0, np.where(np.floor(x) % 2 == 0, -1.0, 1.0))
    return np.where(z < 0, 0.0, px), np.where(z < 0, 0.0, pz)


def box_flux(x0, x1, z0, z1, cap_sign=1.0, n=8000):
    t = (np.arange(n) + 0.5) / n
    xs, zs = x0 + (x1 - x0) * t, z0 + (z1 - z0) * t
    side = (cap_polarization(np.full(n, x1), zs, cap_sign)[0]
            - cap_polarization(np.full(n, x0), zs, cap_sign)[0])
    ends = (cap_polarization(xs, np.full(n, z1), cap_sign)[1]
            - cap_polarization(xs, np.full(n, z0), cap_sign)[1])
    return side.mean() * (z1 - z0) + ends.mean() * (x1 - x0)


# ---- stray field: grid solution against the series result ----
catalan = quad(lambda t: np.log(1 / np.tan(t)), 0, np.pi / 4)[0]
stray_errors = []
for eo, ex, ez in ((1.0, 1.0, 1.0), (1.5, 4.0, 2.0), (1.0, 100.0, 50.0)):
    energy, peak = poisson_stripes(eo, ex, ez)
    formula = stray_slope(1.0, eo, ex, ez) * epsilon_0
    stray_errors.append(abs(energy / formula - 1))
    peak_formula = 4 * catalan / np.pi**2 / (eo + np.sqrt(ex * ez))
    assert abs(peak / peak_formula - 1) < 0.01   # grid error
assert max(stray_errors) < 0.01                  # grid error
# mean square of the surface field shape (2/pi) ln cot(pi x/2w) is one
mean_square = quad(lambda t: (2 / np.pi * np.log(1 / np.tan(t)))**2,
                   0, np.pi / 4)[0] / (np.pi / 4)
assert abs(mean_square - 1) < 1e-6

# ---- caps carry no bound charge; reversed caps do ----
rng = np.random.default_rng(3)
worst_flux, reversed_flux = 0.0, 0.0
for _ in range(60):
    xa, za = rng.uniform(0, 2), rng.uniform(-0.2, 0.6)
    box = (xa, xa + rng.uniform(0.2, 1.1), za, za + rng.uniform(0.2, 0.8))
    worst_flux = max(worst_flux, abs(box_flux(*box)))
    reversed_flux = max(reversed_flux, abs(box_flux(*box, cap_sign=-1.0)))
assert worst_flux < 2e-3 and reversed_flux > 0.3

# ---- elastic energy: finite elements against the disclination row ----
S = 2 * np.pi * quad(lambda u: u * u / np.tanh(np.pi * u), 0, 1)[0]
jj = np.arange(1, 20001, dtype=float)
row_sum = 1 + 2 * np.sum(1 - jj**2 * np.log1p(1 / jj**2)) + 1 / jj[-1]
assert abs(row_sum - S) < 1e-5
elastic_errors = []
for nu_test in (0.1, 0.3, 0.4):
    lam = 2 * nu_test / (1 - 2 * nu_test)        # shear modulus is 1
    relaxed, clamped = elastic_caps(lam + 2, lam, 1.0, 1.0)
    plane = 2 / (1 - nu_test)
    elastic_errors.append(abs(relaxed / (S * plane / (8 * np.pi)) - 1))
    assert abs(clamped - 0.5) < 1e-9             # 2 mu eta^2 w/4
assert max(elastic_errors) < 0.015               # element-size error
# bias strain: caps cost p*eta per cap volume, with no other cross term
lam, plane, e0 = 1.5, 2 / 0.7, -0.4
iso = (lam + 2, lam, 1.0)
cost = (elastic_caps(*iso, 1.0, e0)[0] - elastic_caps(*iso, 0.0, e0)[0]
        - elastic_caps(*iso, 1.0)[0])
assert abs(cost / (-plane * e0 / 4) - 1) < 1e-6

# ---- worked example: rough lead-titanate-like values ----
P, eta, mu, nu = 0.75, 0.06, 68e9, 0.30
eps_x, eps_z, eps_out, eps_hard = 100.0, 50.0, 1.0, 7.0
gamma180, gamma90 = 0.13, 0.035
d, p, T = 50e-9, 0.5e9, 300.0
gap_eV, breakdown, wall90 = 3.4, 2e8, 1.5e-9
E_plane = 2 * mu / (1 - nu)
eps_sum = eps_out + np.sqrt(eps_x * eps_z)
frank = 2 * (2 * np.arctan(1 + eta) - np.pi / 2)  # finite-strain geometry
assert abs(frank / (2 * eta) - 1) < 0.05

A_open = stray_slope(P, eps_out, eps_x, eps_z)
A_rigid = stray_slope(P, eps_out, eps_hard, eps_hard)
A_elastic = S * E_plane * eta**2 / (8 * np.pi)
A_aniso = p * eta / 4
A_cap = A_elastic + A_aniso
A_clamped = 2 * mu * eta**2 / 4
g = np.sqrt(2) * gamma90 - gamma180 / 2


def pattern_energy(w, slope, caps):
    """Energy per plate area from wall lengths in one stripe, both faces."""
    length180 = d - w if caps else d
    length90 = 4 * np.hypot(w / 2, w / 2) if caps else 0.0
    return (gamma180 * length180 + gamma90 * length90) / w + 2 * slope * w


def best(slope, caps):
    r = minimize_scalar(lambda s: pattern_energy(s * 1e-9, slope, caps),
                        bounds=(0.5, 40), method="bounded",
                        options={"xatol": 1e-8})
    return r.x * 1e-9, r.fun


w_open, F_open = best(A_open, False)
w_cap, F_cap = best(A_cap, True)
assert abs(w_open / np.sqrt(gamma180 * d / (2 * A_open)) - 1) < 1e-4
assert abs(w_cap / np.sqrt(gamma180 * d / (2 * A_cap)) - 1) < 1e-4
gain = (2 * np.sqrt(2 * gamma180 * d) * (np.sqrt(A_open) - np.sqrt(A_cap))
        - 2 * g)
assert abs((F_open - F_cap) / gain - 1) < 1e-6
assert max(w_open, w_cap) < d / 3

p_slope = 4 * (A_open - A_elastic) / eta
A_limit = (np.sqrt(A_open) - g / np.sqrt(2 * gamma180 * d))**2
p_total = 4 * (A_limit - A_elastic) / eta
p_root = brentq(lambda s: best(A_elastic + s * 1e9 * eta / 4, True)[1]
                - F_open, 0, 20) * 1e9
assert abs(p_root / p_total - 1) < 1e-5
eps_out_crit = A_open * eps_sum / A_cap - np.sqrt(eps_x * eps_z)
assert abs(stray_slope(P, eps_out_crit, eps_x, eps_z) / A_cap - 1) < 1e-9
screen_crit = 1 - np.sqrt(A_cap / A_open)

field_rms = P / (epsilon_0 * eps_sum)
tilt = (eps_x - 1) / eps_sum
swing = 2 * 4 * catalan * P * w_open / (np.pi**2 * epsilon_0 * eps_sum)
plate_relax = E_plane * eta**2 * w_cap / (16 * d)
c12 = 2 * mu * nu / (1 - 2 * nu)
soft = elastic_caps(c12 + 2 * mu, c12, 0.6 * mu, eta)[0]
hard = elastic_caps(c12 + 2 * mu, c12, mu, eta)[0]
coupling = np.exp(-np.pi * d * np.sqrt(eps_x / eps_z) / w_open)
thermal = (F_open - F_cap) / 2 * w_cap**2 / (k_B * T)


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough typical values, lead-titanate-like)")
show("polarization P", P * 100, "uC/cm2")
show("tetragonal strain eta", eta)
show("shear modulus", mu / 1e9, "GPa")
show("Poisson ratio", nu)
show("permittivity across stripes eps_x", eps_x)
show("permittivity along P eps_z", eps_z)
show("outer permittivity", eps_out)
show("hard background permittivity (rigid P)", eps_hard)
show("180-degree wall energy", gamma180 * 1e3, "mJ/m2")
show("90-degree wall energy", gamma90 * 1e3, "mJ/m2")
show("plate thickness", d * 1e9, "nm")
show("in-plane compression p", p / 1e9, "GPa")
show("temperature", T, "K")
print("TESTS")
show("largest stray-energy grid deviation", 100 * max(stray_errors), "%")
show("largest elastic-energy FE deviation", 100 * max(elastic_errors), "%")
show("largest box flux, closed caps (units P w)", worst_flux)
show("largest box flux, reversed caps (units P w)", reversed_flux)
print("SLOPES (energy per face area and stripe width)")
show("row factor S", S, "", ".5f")
show("S/(8 pi)", S / (8 * np.pi), "", ".5f")
show("plane-strain modulus E'", E_plane / 1e9, "GPa", ".4g")
show("wedge mismatch at apex", np.degrees(frank), "degrees")
show("A_open, soft polarization", A_open / 1e6, "MJ/m3", ".4g")
show("A_open, rigid polarization", A_rigid / 1e6, "MJ/m3", ".4g")
show("A_cap elastic part", A_elastic / 1e6, "MJ/m3", ".4g")
show("anisotropy K = p eta", p * eta / 1e6, "MJ/m3", ".4g")
show("A_cap anisotropy part K/4", A_aniso / 1e6, "MJ/m3", ".4g")
show("A_cap total", A_cap / 1e6, "MJ/m3", ".4g")
show("elastic part if caps were fully clamped", A_clamped / 1e6, "MJ/m3", ".4g")
print("EQUILIBRIUM")
show("wall term g per face", g * 1e3, "mJ/m2")
show("open stripe width", w_open * 1e9, "nm")
show("capped stripe width", w_cap * 1e9, "nm")
show("open energy per plate area", F_open, "J/m2", ".4g")
show("capped energy per plate area", F_cap, "J/m2", ".4g")
show("critical compression, equal slopes", p_slope / 1e9, "GPa")
show("critical compression, with walls", p_total / 1e9, "GPa")
show("critical outer permittivity, equal slopes", eps_out_crit)
show("critical screened charge, equal slopes", 100 * screen_crit, "%")
print("NEGLECTED EFFECTS")
show("rms in-plane surface field, open", field_rms / 1e8, "MV/cm")
show("rough breakdown field (input)", breakdown / 1e8, "MV/cm")
show("potential swing between stripe centres", swing, "V")
show("rough band gap (input)", gap_eV, "eV")
show("rms linear tilt P_x/P at face, open", tilt)
show("mean cap stress at face E' eta", E_plane * eta / 1e9, "GPa")
show("lateral plate relaxation / elastic part", 100 * plate_relax / A_elastic, "%")
show("elastic energy change, c44 lowered 40%", 100 * (soft / hard - 1), "%")
show("cap height / rough 90-degree wall width", w_cap / 2 / wall90)
show("coupling factor of the two faces", coupling)
show("energy gain per face patch w^2 / kT", thermal)
print("success")
```

Printed output:

```
INPUTS (rough typical values, lead-titanate-like)
polarization P: 75 uC/cm2
tetragonal strain eta: 0.06
shear modulus: 68 GPa
Poisson ratio: 0.3
permittivity across stripes eps_x: 100
permittivity along P eps_z: 50
outer permittivity: 1
hard background permittivity (rigid P): 7
180-degree wall energy: 130 mJ/m2
90-degree wall energy: 35 mJ/m2
plate thickness: 50 nm
in-plane compression p: 0.5 GPa
temperature: 300 K
TESTS
largest stray-energy grid deviation: 0.0671 %
largest elastic-energy FE deviation: 0.105 %
largest box flux, closed caps (units P w): 0.000147
largest box flux, reversed caps (units P w): 1.47
SLOPES (energy per face area and stripe width)
row factor S: 2.21107
S/(8 pi): 0.08798
plane-strain modulus E': 194.3 GPa
wedge mismatch at apex: 6.67 degrees
A_open, soft polarization: 120.2 MJ/m3
A_open, rigid polarization: 1078 MJ/m3
A_cap elastic part: 61.53 MJ/m3
anisotropy K = p eta: 30 MJ/m3
A_cap anisotropy part K/4: 7.5 MJ/m3
A_cap total: 69.03 MJ/m3
elastic part if caps were fully clamped: 122.4 MJ/m3
EQUILIBRIUM
wall term g per face: -15.5 mJ/m2
open stripe width: 5.2 nm
capped stripe width: 6.86 nm
open energy per plate area: 2.5 J/m2
capped energy per plate area: 1.864 J/m2
critical compression, equal slopes: 3.91 GPa
critical compression, with walls: 4.11 GPa
critical outer permittivity, equal slopes: 54.2
critical screened charge, equal slopes: 24.2 %
NEGLECTED EFFECTS
rms in-plane surface field, open: 11.8 MV/cm
rough breakdown field (input): 2 MV/cm
potential swing between stripe centres: 4.56 V
rough band gap (input): 3.4 eV
rms linear tilt P_x/P at face, open: 1.38
mean cap stress at face E' eta: 11.7 GPa
lateral plate relaxation / elastic part: 9.75 %
elastic energy change, c44 lowered 40%: -1.09 %
cap height / rough 90-degree wall width: 2.29
coupling factor of the two faces: 2.79e-19
energy gain per face patch w^2 / kT: 3.62e+03
success
```
